\section*{Premises and the result to be derived}

\textbf{Student.} A threefold level at a vacancy with six neighbours has a $3\times3$ coupling matrix for each of 18 displacement coordinates. Why should three constants fix all these matrices, and why should two suffice for a twofold level?

\textbf{Lecturer.} It follows from these premises. Our system is a model F$^+$ centre: one electron trapped at an oxygen vacancy in a rock-salt memory oxide, with site symmetry $O_h$ and a p-like excited level ${}^2T_{1u}$. We treat a twofold level $E_g$ alongside it. Let $H(Q)$ be the electronic Hamiltonian at clamped nuclei, with $Q=0$ the cubic geometry. We take $H$ to be real and free of spin, so there is no magnetic field and no spin-orbit coupling, and spin just doubles each orbital state. The level belongs to one irreducible representation $\Gamma$, is separated from all other levels, and has real orthonormal states $|\Gamma a\rangle$ at $Q=0$. By first-order degenerate perturbation theory its shifts are the eigenvalues of the real symmetric matrix
\begin{equation}\label{eq:V}
V_{ab}(Q)=\sum_{\Lambda,c}Q_{\Lambda c}\,
\Big\langle\Gamma a\Big|\frac{\partial H}{\partial Q_{\Lambda c}}\Big|\Gamma b\Big\rangle ,
\end{equation}
where $Q_{\Lambda c}$ is component $c$ of a set of coordinates of symmetry $\Lambda$, and the derivative is taken at $Q=0$.

\textbf{Student.} The entries of a matrix depend on the basis, so no claim about their signs means anything yet.

\textbf{Lecturer.} Then we fix the bases. The axes run through the neighbours, and the 48 operations $g$ of $O_h$ are the signed permutations of $x,y,z$. The $T_{1u}$ states transform as $(x,y,z)$, and $T_{2g}$ quantities as $(yz,xz,xy)$. The $E_g$ quantities, in the order $(\theta,\epsilon)$, transform as $(2z^2-x^2-y^2)/\sqrt6$ and $(x^2-y^2)/\sqrt2$. The coefficients of $x^2,y^2,z^2$ in these two functions form the orthonormal vectors
\begin{equation}\label{eq:v}
\mathbf v_\theta=\frac{(-1,-1,2)}{\sqrt6},\qquad
\mathbf v_\epsilon=\frac{(1,-1,0)}{\sqrt2}.
\end{equation}
The Pauli matrices in the basis $(\theta,\epsilon)$ are $\sigma_z=\mathrm{diag}(1,-1)$ and $\sigma_x$, with both off-diagonal entries 1. Lower-case symmetry labels refer to displacements.

The neighbours sit at $\pm d\,\hat{\mathbf x}_i$ and are displaced by $\mathbf u^{(\pm i)}$. Define $S_{ij}=u_j^{(+i)}-u_j^{(-i)}$, and write $s_i=S_{ii}$ for the stretch of the pair on axis $i$. Six normalised coordinates are
\begin{equation}\label{eq:Q}
\begin{gathered}
Q_0=\frac{s_x+s_y+s_z}{\sqrt6},\quad
Q_\theta=\frac{2s_z-s_x-s_y}{2\sqrt3},\quad
Q_\epsilon=\frac{s_x-s_y}{2},\\
Q_{ij}=\tfrac12(S_{ij}+S_{ji}),\qquad ij=yz,\ xz,\ xy .
\end{gathered}
\end{equation}
An operation $g$ sends $S$ to $gSg^{T}$, so these have symmetry $a_{1g}$, $e_g$ and $t_{2g}$. The three antisymmetric parts of $S$ are rotations of the octahedron, $t_{1g}$. The nine components of the sums $\mathbf u^{(+i)}+\mathbf u^{(-i)}$ are odd under inversion, and they complete the 18.

The claim is that a twofold level has
\begin{equation}\label{eq:E}
V^{E}=F_0^{E}Q_0\,\mathbf 1+F\,(-Q_\theta\sigma_z+Q_\epsilon\sigma_x),
\end{equation}
and that a threefold level has $V^{T}=F_0^{T}Q_0\,\mathbf 1+V^{e}+V^{t}$, with
\begin{equation}\label{eq:Te}
V^{e}=F_e\,\mathrm{diag}\Big(\tfrac12Q_\theta-\tfrac{\sqrt3}{2}Q_\epsilon,\;
\tfrac12Q_\theta+\tfrac{\sqrt3}{2}Q_\epsilon,\;-Q_\theta\Big),
\end{equation}
\begin{equation}\label{eq:Tt}
V^{t}=F_t\begin{pmatrix}0&Q_{xy}&Q_{xz}\\ Q_{xy}&0&Q_{yz}\\ Q_{xz}&Q_{yz}&0\end{pmatrix}.
\end{equation}
These are the $E\otimes e$, $T\otimes e$ and $T\otimes t_2$ couplings.

\section*{First route: the Wigner-Eckart theorem}

\textbf{Student.} A distorted octahedron is no longer cubic. How can the cubic group constrain its Hamiltonian?

\textbf{Lecturer.} It relates different distortions to each other. Let $U(g)$ apply $g$ to the electrons, and let $D^\Lambda(g)$ be the real orthogonal matrix that applies it to the coordinates. Moving electrons and nuclei together changes no energy, so $U H(Q)U^\dagger=H(D^\Lambda Q)$. Call $M_c$ the matrix that multiplies $Q_{\Lambda c}$ in \eqref{eq:V}. Differentiate at $Q=0$ and use $U|\Gamma b\rangle=\sum_aD^\Gamma_{ab}|\Gamma a\rangle$:
\begin{equation}\label{eq:cov}
D^\Gamma M_c\,(D^\Gamma)^{T}=\sum_{c'}D^\Lambda_{c'c}\,M_{c'}\qquad\text{for every }g .
\end{equation}
The real symmetric matrices carry a representation of their own, $M\mapsto D^\Gamma M(D^\Gamma)^T$, called the symmetric square $[\Gamma^2]$. Equation \eqref{eq:cov} says that $Q\mapsto\sum_cQ_cM_c$ is a linear map from $\Lambda$ into $[\Gamma^2]$ that commutes with the group.

Split $[\Gamma^2]$ into irreducible blocks. The irreducible representations of $O_h$ are real and stay irreducible over the complex numbers, so Schur's lemma applies. The map into a block inequivalent to $\Lambda$ is zero. The map into a block equivalent to $\Lambda$, written in the same basis, is a multiple of the identity. The solutions of \eqref{eq:cov} therefore contain one free constant for each occurrence of $\Lambda$ in $[\Gamma^2]$. Call that number $n_\Lambda$.

\textbf{Student.} That counts solutions, but I see no Clebsch-Gordan coefficient in it.

\textbf{Lecturer.} Multiply \eqref{eq:cov} on the right by $D^\Gamma$, and collect the entries $(M_c)_{ab}$ into one rectangular matrix $\mathcal M$ with row index $a$ and column index $(c,b)$. The condition becomes $D^\Gamma\mathcal M=\mathcal M\,(D^\Lambda\otimes D^\Gamma)$. This is the equation that defines the coefficients coupling $\Lambda\otimes\Gamma$ to $\Gamma$. Its solutions that are symmetric in $a$ and $b$ give
\begin{equation}\label{eq:WE}
\Big\langle\Gamma a\Big|\frac{\partial H}{\partial Q_{\Lambda c}}\Big|\Gamma b\Big\rangle
=\sum_{\nu=1}^{n_\Lambda}\mathcal R_{\Lambda\nu}\,
\langle\Gamma a|\Lambda c,\Gamma b\rangle_\nu ,
\end{equation}
which is the Wigner-Eckart theorem. The reduced matrix elements $\mathcal R_{\Lambda\nu}$ do not depend on $a$, $b$ or $c$. For $n_\Lambda=1$ we drop $\nu$ and write the coefficients as matrices, $(C_c)_{ab}=\langle\Gamma a|\Lambda c,\Gamma b\rangle$. Orthonormality of the coupled states then reads
\begin{equation}\label{eq:norm}
\sum_cC_cC_c^{T}=\mathbf 1 .
\end{equation}

\textbf{Student.} If some $n_\Lambda$ were 2, a single constant would not do. You have to show that this does not happen here.

\textbf{Lecturer.} Characters decide it. Inversion has $D^\Gamma=\pm\mathbf 1$ and leaves every $M$ unchanged, so $[\Gamma^2]$ is even and the nine odd coordinates drop out. We can then work with the 24 proper rotations. If $D^\Gamma(g)$ has eigenvalues $\lambda_i$, its symmetric square has eigenvalues $\lambda_i\lambda_j$ with $i\le j$. Summing these, and using the orthogonality of characters, gives
\begin{equation}\label{eq:char}
[\chi^2](g)=\tfrac12\big(\chi(g)^2+\chi(g^2)\big),\qquad
n_\Lambda=\frac{1}{ 24 }\sum_g\chi^\Lambda(g)\,[\chi^2](g).
\end{equation}
The square of a $C_3$ is a $C_3$, the square of a $C_4$ is a $C_2$ about a cube axis, and every twofold rotation squares to the identity. The characters are therefore
\begin{equation}\label{eq:table}
\begin{array}{c|rrrrr}
 & 1 & 8C_3 & 3C_2 & 6C_4 & 6C_2'\\ \hline
A_1&1&1&1&1&1\\
A_2&1&1&1&-1&-1\\
E&2&-1&2&0&0\\
T_1&3&0&-1&1&-1\\
T_2&3&0&-1&-1&1\\ \hline
{[E^2]}&3&0&3&1&1\\
{[T_1^2]}=[T_2^2]&6&0&2&0&2
\end{array}
\end{equation}
For example, $E$ occurs $(12+0+12+0+0)/24=1$ times in $[T_1^2]$. The other sums give
\begin{equation}\label{eq:dec}
[E^2]=A_{1g}+E_g,\qquad [T^2]=A_{1g}+E_g+T_{2g},
\end{equation}
where $T$ is either threefold representation. No $n_\Lambda$ exceeds 1, so a twofold level has two constants and a threefold level has three.

\textbf{Student.} But the full product $T_1\otimes T_1$ has nine dimensions, and you have kept six. The octahedron has $t_{1g}$ coordinates. What stops them from coupling?

\textbf{Lecturer.} The reality of $H$. The remaining three dimensions are the antisymmetric matrices, with character $\chi^2-[\chi^2]=(3,0,-1,1,-1)$, which is $T_{1g}$. The spatial symmetry would allow such a term. An antisymmetric Hermitian matrix is purely imaginary, however, while \eqref{eq:V} is real, so its coefficient is zero. For the twofold level the antisymmetric remainder has the character of $A_{2g}$, and it vanishes for the same reason.

\textbf{Student.} I still need the coefficients themselves, and a table would just move the question elsewhere.

\textbf{Lecturer.} We construct them. Since $n_\Lambda=1$, any nonzero set of symmetric matrices that obeys \eqref{eq:cov} equals the set $C_c$ up to a factor. Equation \eqref{eq:norm} fixes the size of that factor, and its sign is a convention. For $a_{1g}$ the solution is the unit matrix, which gives the terms in $Q_0$.

For $T_{1u}$ we have $D^\Gamma(g)=g$. Associate with a symmetric matrix $B$ the quadratic form $\mathbf r^TB\,\mathbf r$. Replacing $\mathbf r$ by $g^{-1}\mathbf r$ replaces $B$ by $gBg^T$, the left side of \eqref{eq:cov}. Hence the matrices of the very quadratic forms that define our $E_g$ and $T_{2g}$ bases solve \eqref{eq:cov}.

For $e_g$ these matrices are $\mathrm{diag}\,\mathbf v_\theta$ and $\mathrm{diag}\,\mathbf v_\epsilon$. Their squares add to $\frac23\mathbf 1$, so we multiply by $-\sqrt{3/2}$:
\begin{equation}\label{eq:Ce}
C_\theta=\mathrm{diag}\big(\tfrac12,\tfrac12,-1\big),\qquad
C_\epsilon=\mathrm{diag}\big(-\tfrac{\sqrt3}{2},\tfrac{\sqrt3}{2},0\big).
\end{equation}
Inserted in \eqref{eq:WE}, they give \eqref{eq:Te} with $F_e=\mathcal R_e$.

For $t_{2g}$ take the matrices $B_{ij}$ of the forms $2x_ix_j$, with 1 in the places $(i,j)$ and $(j,i)$ and 0 elsewhere. Their three squares add to twice the unit matrix, so $C_{ij}=B_{ij}/\sqrt2$. This gives \eqref{eq:Tt} with $F_t=\mathcal R_t/\sqrt2$.

\textbf{Student.} That construction used states that transform as $x,y,z$. It gives me nothing for the twofold level.

\textbf{Lecturer.} There we use another invariant. A signed permutation permutes $x^2,y^2,z^2$, so $E_g$ is the plane spanned by $\mathbf v_\theta$ and $\mathbf v_\epsilon$, with the group permuting the three components. A sum over components is unchanged by a permutation, so
\begin{equation}\label{eq:N}
(N_c)_{ab}=\sum_{i}v_{c,i}\,v_{a,i}\,v_{b,i}
\end{equation}
is invariant when all three indices are transformed together. Because $D^E$ is orthogonal, that invariance is \eqref{eq:cov}. From \eqref{eq:v}, three indices $\theta$ give $(-1-1+8)/(6\sqrt6)=1/\sqrt6$. One $\theta$ and two $\epsilon$ give $-1/\sqrt6$. An odd number of indices $\epsilon$ gives zero, since the $x$ and $y$ terms cancel. Thus $N_\theta=\sigma_z/\sqrt6$ and $N_\epsilon=-\sigma_x/\sqrt6$. Multiplying by $-\sqrt3$ satisfies \eqref{eq:norm}:
\begin{equation}\label{eq:CE}
C_\theta=-\frac{\sigma_z}{\sqrt2},\qquad C_\epsilon=\frac{\sigma_x}{\sqrt2}.
\end{equation}
This gives \eqref{eq:E}, with $F$ equal to the reduced element of the twofold level divided by $\sqrt2$.

\textbf{Student.} Must I start again for a $T_2$ level, or for the opposite parity?

\textbf{Lecturer.} No. Write $(yz,xz,xy)=xyz\,(1/x,1/y,1/z)$. Under a signed permutation the reciprocals transform as $(x,y,z)$, and $xyz$ at most changes sign. So the matrices of $T_{2g}$ are those of $T_{1u}$ times a sign, and reversing the parity multiplies them by the sign $\det g$. A sign cancels on the left of \eqref{eq:cov}, where $D^\Gamma$ appears twice. The same matrices therefore hold for all four threefold representations, and for $E_u$ as for $E_g$, in the corresponding bases.

\section*{Second route: differentiating the potential of each neighbour}

\textbf{Student.} You have not evaluated a single matrix element of a potential. Can the same matrices be obtained without Schur's lemma, characters or coupling coefficients?

\textbf{Lecturer.} They can, for a definite Hamiltonian. Take one electron with
\begin{equation}\label{eq:H}
H=H_0+\sum_{m=1}^{6}\phi(|\mathbf r-\mathbf R_m|),
\end{equation}
where $H_0$ is spherical and independent of the neighbour positions $\mathbf R_m$, and $\phi$ is a real central potential. Take the three states to be p orbitals, $\psi_i=P(r)\,x_i/r$, normalised, with one fixed real radial function $P$.

Consider a single neighbour at $\rho\,\mathbf n$, with $\mathbf n$ a unit vector. Its potential does not depend on the azimuth about $\mathbf n$. The p orbital along $\mathbf n$ has no azimuthal dependence either, and the two perpendicular orbitals vary as the cosine and the sine of the azimuth. The azimuthal integral removes all cross terms and makes the two perpendicular diagonal elements equal. Call the parallel element $h_\sigma(\rho)$ and the perpendicular one $h_\pi(\rho)$, and take both to be differentiable. Since $\mathbf n\mathbf n^T$ projects on the parallel orbital, the matrix of this neighbour in the basis $(x,y,z)$ is
\begin{equation}\label{eq:bond}
h=h_\pi(\rho)\,\mathbf 1+\Delta(\rho)\,\mathbf n\mathbf n^T,\qquad
\Delta=h_\sigma-h_\pi .
\end{equation}
The six undisplaced neighbours add up to $(6h_\pi+2\Delta)\mathbf 1$, so the level is degenerate at $Q=0$.

\textbf{Student.} If you now move the neighbours along symmetry coordinates, you are putting the answer in by hand.

\textbf{Lecturer.} We move them arbitrarily. For the neighbour at $\pm d\,\hat{\mathbf x}_i$, split its displacement into $u_i$ along the axis and $\mathbf u_\perp$ across it. To first order,
\begin{equation}\label{eq:var}
\delta\rho=\pm u_i,\qquad
\delta(\mathbf n\mathbf n^T)=\pm\frac1d\big(\hat{\mathbf x}_i\mathbf u_\perp^T+\mathbf u_\perp\hat{\mathbf x}_i^T\big).
\end{equation}
Opposite neighbours enter with opposite signs, so the pair contributes through the differences $S_{ij}$, and the nine sums cancel. Let a prime denote $d/d\rho$, with all functions evaluated at $\rho=d$. A stretch changes the two coefficients in \eqref{eq:bond} and contributes to the diagonal. A sideways displacement turns the projector and contributes off the diagonal, where the entry $(i,j)$ receives one term from the pair on axis $i$ and one from the pair on axis $j$:
\begin{equation}\label{eq:Vp}
V_{ii}=h_\pi'\,(s_x+s_y+s_z)+\Delta'\,s_i,\qquad
V_{ij}=\frac{\Delta}{d}\,(S_{ij}+S_{ji})\quad(i\ne j).
\end{equation}
The antisymmetric part of $S$ has cancelled too, so the rotations do not couple.

Now we use \eqref{eq:Q} as a mere change of variables. Its inverse is
\begin{equation}\label{eq:inv}
s_{x}=\sqrt{\tfrac23}\,Q_0-\frac{Q_\theta}{\sqrt3}+Q_\epsilon,\quad
s_{y}=\sqrt{\tfrac23}\,Q_0-\frac{Q_\theta}{\sqrt3}-Q_\epsilon,\quad
s_z=\sqrt{\tfrac23}\,Q_0+\frac{2Q_\theta}{\sqrt3}.
\end{equation}
Apart from the common term in $Q_0$, these are $-2/\sqrt3$ times the three diagonal entries that multiply $F_e$ in \eqref{eq:Te}. The off-diagonal elements in \eqref{eq:Vp} are $2\Delta Q_{ij}/d$. We have obtained \eqref{eq:Te} and \eqref{eq:Tt}, with
\begin{equation}\label{eq:Fp}
F_0^{T}=\sqrt{\tfrac23}\,(h_\sigma'+2h_\pi'),\qquad
F_e=-\frac{2}{\sqrt3}\,\Delta',\qquad
F_t=\frac{2\Delta}{d}.
\end{equation}

\textbf{Student.} Turning a bond produced $F_t$. For the twofold level it should produce a term as well, yet \eqref{eq:E} has none.

\textbf{Lecturer.} We compute it. Take orbitals of angular momentum 2, written as a fixed radial function times $\mathbf r^TA\,\mathbf r/r^2$, with $A$ symmetric and traceless. The angular average of the product of two such forms is $\frac{2}{15}\mathrm{tr}(AA')$, so the trace serves as the scalar product. Our two states have $A_a=\mathrm{diag}\,\mathbf v_a$.

About the direction $\mathbf n$ the five orbitals separate by azimuthal dependence into one $\sigma$, two $\pi$ and two $\delta$ orbitals, with diagonal elements $k_\sigma,k_\pi,k_\delta$ and no cross terms. The $\sigma$ orbital has the matrix $(3\mathbf n\mathbf n^T-\mathbf 1)/\sqrt6$. The $\pi$ orbitals have $(\mathbf n\mathbf t^T+\mathbf t\mathbf n^T)/\sqrt2$, where $\mathbf t$ runs over two orthonormal vectors perpendicular to $\mathbf n$. The overlaps of state $a$ with them are
\begin{equation}\label{eq:over}
w_a=\sqrt{\tfrac32}\;\mathbf n^TA_a\mathbf n,\qquad
p_{a\mathbf t}=\sqrt2\;\mathbf t^TA_a\mathbf n .
\end{equation}
Eliminating the $\delta$ orbitals by completeness gives the matrix of one neighbour:
\begin{equation}\label{eq:bondE}
k_{ab}=k_\delta\,\delta_{ab}+(k_\sigma-k_\delta)\,w_aw_b
+(k_\pi-k_\delta)\sum_{\mathbf t}p_{a\mathbf t}\,p_{b\mathbf t}.
\end{equation}
On a cube axis $A_a\mathbf n$ is parallel to $\mathbf n$, because $A_a$ is diagonal. Each $p_{a\mathbf t}$ vanishes there, and the last term is of second order in the tilt. The overlap $w_a$ depends on the squares $n_j^2$, whose changes are also of second order. So your term is absent at first order, and the stretches remain.

On the $z$ axis $\mathbf w=(1,0)$, and on the $x$ and $y$ axes $\mathbf w=(-\frac12,\pm\frac{\sqrt3}{2})$. The projectors $\mathbf w\mathbf w^T$ are $\frac12(\mathbf 1+\sigma_z)$ and $\frac12\mathbf 1-\frac14\sigma_z\mp\frac{\sqrt3}{4}\sigma_x$, with the upper sign for $x$. Weighting them with the stretches gives
\begin{equation}\label{eq:sumE}
\begin{aligned}
\sum_is_i\,\mathbf w_i\mathbf w_i^T
&=\frac{s_x+s_y+s_z}{2}\,\mathbf 1+\frac{2s_z-s_x-s_y}{4}\,\sigma_z-\frac{\sqrt3\,(s_x-s_y)}{4}\,\sigma_x\\
&=\sqrt{\tfrac32}\,Q_0\,\mathbf 1+\frac{\sqrt3}{2}\,(Q_\theta\sigma_z-Q_\epsilon\sigma_x).
\end{aligned}
\end{equation}
Multiply by $k_\sigma'-k_\delta'$ and add $\sqrt6\,k_\delta'Q_0\mathbf 1$ from the first term of \eqref{eq:bondE}. The result is \eqref{eq:E}, with
\begin{equation}\label{eq:Fd}
F_0^{E}=\sqrt{\tfrac32}\,(k_\sigma'+k_\delta'),\qquad
F=-\frac{\sqrt3}{2}\,(k_\sigma'-k_\delta').
\end{equation}

\textbf{Student.} Where is the counting rule in this route?

\textbf{Lecturer.} For the threefold level, $1+2+3$ coordinates survive, and the six matrices they multiply span all symmetric $3\times3$ matrices. Each of the three families carries one constant in \eqref{eq:Fp}. For the twofold level, $1+2$ coordinates survive, and $\mathbf 1,\sigma_z,\sigma_x$ span all symmetric $2\times2$ matrices, with the two constants \eqref{eq:Fd}. That is one constant for each part of the symmetric square, found here by differentiation.

\section*{The constants of a model vacancy}

\textbf{Student.} Both $F_e$ and $F_t$ come from the single function $\Delta$. Does that fix their ratio, or at least keep both away from zero?

\textbf{Lecturer.} It does neither, as an example shows. Let each neighbour be a point charge $Zq_e$, with $q_e$ the elementary charge, so that $\phi(r)=-\kappa/r$ and $\kappa=Zq_e^2/(4\pi\varepsilon_0)$. Take Gaussian orbitals of width $\beta$, namely $\psi_i=\sqrt{2G}\,x_i/\beta$ with $G=\pi^{-3/2}\beta^{-3}e^{-r^2/\beta^2}$. Differentiating $G$ twice shows that
\begin{equation}\label{eq:dens}
\psi_i\psi_j=\delta_{ij}G+\tfrac12\beta^2\,\partial_i\partial_jG .
\end{equation}
By Gauss's law the Coulomb integral of $G$ at distance $\rho$ is $\Phi=\mathrm{erf}(\rho/\beta)/\rho$. Integration by parts moves the derivatives onto $\Phi$, so $h_{ij}=-\kappa(\delta_{ij}\Phi+\frac12\beta^2\partial_i\partial_j\Phi)$. The coefficient of $n_in_j$ in $\partial_i\partial_j\Phi$ is $\Phi''-\Phi'/\rho$. With $\tau=\rho/\beta$ this gives
\begin{equation}\label{eq:f}
\Delta=-\frac{\kappa}{2\beta}f(\tau),\qquad
f(\tau)=\frac{3\,\mathrm{erf}\,\tau}{\tau^3}-\frac{2}{\sqrt\pi}\,e^{-\tau^2}\Big(\frac{3}{\tau^2}+2\Big).
\end{equation}
Then \eqref{eq:Fp}, evaluated at $\tau=d/\beta$, becomes
\begin{equation}\label{eq:Fmodel}
F_e=\frac{\kappa}{\sqrt3\,\beta^2}\frac{df}{d\tau},\qquad
F_t=-\frac{\kappa f}{\beta d}.
\end{equation}
Assume a distance $d=2.0$~\AA{} and an effective charge number $Z=1$. For an assumed width $\beta=1.0$~\AA{} the model gives $F_e=-2.57$~eV/\AA{} and $F_t=-2.28$~eV/\AA{}. For an assumed width $\beta=2.0$~\AA{} it gives $F_e=0.629$~eV/\AA{} and $F_t=-1.63$~eV/\AA{}. The constant $F_e$ has changed sign and $F_t$ has not. In between, at $\beta=1.59$~\AA{}, $F_e$ is zero although symmetry allows it.

\textbf{Student.} I want to see the linear matrix reproduce a splitting computed without expanding.

\textbf{Lecturer.} A pure $Q_\theta$ moves each $z$ neighbour outward by $Q_\theta/\sqrt3$ and each of the other four inward by half as much. Summing \eqref{eq:bond} over the displaced neighbours, the $z$ state lies above the $x$ and $y$ states by
\begin{equation}\label{eq:split}
2\Delta\Big(d+\frac{Q_\theta}{\sqrt3}\Big)-2\Delta\Big(d-\frac{Q_\theta}{2\sqrt3}\Big),
\end{equation}
where the brackets hold the arguments of $\Delta$. For the narrower orbital and $Q_\theta=0.01$~\AA{} this is 38.55~meV. Equation \eqref{eq:Te} gives $-\frac32F_eQ_\theta=38.57$~meV.

\textbf{Student.} And how does a splitting become a static distortion?

\textbf{Lecturer.} The $e_g$ and $t_{2g}$ matrices are traceless. If the coupling constant is not zero, a displacement therefore gives a negative lowest eigenvalue proportional to its amplitude, which outweighs a quadratic restoring energy at small amplitude. Keep the linear coupling and add $\frac12KQ_\theta^2$ with $K>0$. The $z$ state then has the energy $-F_eQ_\theta+\frac12KQ_\theta^2$, which is lowest at $Q_\theta=F_e/K$, where it equals $-\frac12F_e^2/K$. With an assumed $K=10$~eV/\AA$^2$, the narrower orbital of the model gains 0.331~eV at $Q_\theta=-0.257$~\AA{}.

\section*{What each route assumes}

\textbf{Student.} The two routes agree, but they share some premises. Which ones?

\textbf{Lecturer.} Both use clamped nuclei, a cubic reference geometry, an isolated level, first order in the displacements, and a real Hamiltonian without spin. Both state the matrices in the bases fixed at the start. Reversing the sign of the electronic state $\epsilon$, for instance, reverses the $\sigma_x$ term in \eqref{eq:E}. The eigenvalues $F_0^EQ_0\pm|F|\sqrt{Q_\theta^2+Q_\epsilon^2}$ are unchanged by this choice.

\textbf{Student.} What does the first route add to that list?

\textbf{Lecturer.} It needs the covariance of $H$ under $O_h$ and the irreducibility of the level. Reality enters at one identifiable step, the restriction from the full product to $[\Gamma^2]$. The argument never refers to the number of electrons, the shape of the orbitals or the form of the interaction. It also applies to every further set of $e_g$ or $t_{2g}$ coordinates, such as those of more distant shells, and each set whose symmetry occurs in $[\Gamma^2]$ brings its own constant. It leaves the value and the sign of every constant open, zero included.

\textbf{Student.} And the second?

\textbf{Lecturer.} It assumes one electron, a potential that is a sum of identical central terms from six neighbours, and states that are a fixed radial function times harmonics of a single angular momentum, 1 or 2. It uses no representation theory of the cubic group: the azimuthal integral about each bond and the geometry of the octahedron do the work. In return it expresses the constants through bond integrals, in \eqref{eq:Fp} and \eqref{eq:Fd}. The numerical values rest further on the point charges, the Gaussian orbital and the assumed parameters.

\textbf{Student.} So suppose I mix higher angular momenta into the $T_{1u}$ states, or add forces that are not sums over single neighbours. Which conclusions survive?

\textbf{Lecturer.} Provided the shared premises and the cubic covariance still hold, the first route goes through unchanged. Equations \eqref{eq:Fp} and \eqref{eq:Fd} lose their premises, and the constants have to be recomputed from \eqref{eq:V}. The matrices \eqref{eq:E}, \eqref{eq:Te} and \eqref{eq:Tt} keep their form, with one constant for each occurrence of $\Lambda$ in $[\Gamma^2]$.